# Interface States, a Thin Dielectric and the Schottky Pinning Factor: a numerical check

```python
"""Pinning of a Schottky barrier by interface states behind a thin dielectric.

Result under test:
    barrier = S*(W - CHI) + (1 - S)*PHI0,   S = 1/(1 + e^2 D d/eps)
W    metal work function (eV)       CHI  electron affinity (eV)
PHI0 depth of the neutrality level below the conduction edge (eV)
D    interface states per area and energy, constant in energy
d, eps  thickness and absolute permittivity of the dielectric
The reference is a grid solution of Poisson's equation for the whole contact,
with Fermi-Dirac electrons, holes and numerically integrated state filling.
Internally lengths are in m, D in 1/(eV m^2), doping in 1/m^3.
"""
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k as k_boltz, m_e
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma, iv

# Rough typical parameters: metal on n-type silicon with a residual oxide
CHI, GAP, PHI0 = 4.05, 1.12, 0.80
K_SEMI, K_DIEL = 11.7, 3.9
D_STATES, D_THICK = 1e18, 0.5e-9
NC_300, NV_300 = 3e25, 2e25
N_LIGHT, N_HEAVY, N_TEST = 1e23, 1e26, 1e21
DEPTH = 0.3e-9
MASS_T, MASS_L = 0.19, 0.92
EPS_S = K_SEMI * epsilon_0
METALS = (4.3, 4.7, 5.1)
W_MID = METALS[1]


def fermi_integral(order, eta):
    """Normalized Fermi-Dirac integral, by quadrature in s = sqrt(energy)."""
    s = np.linspace(0.0, 10.0, 1501)
    eta = np.atleast_1d(eta)[:, None]
    integrand = 2 * s**(2 * order + 1) * expit(eta - s**2)
    return trapezoid(integrand, s, axis=1) / gamma(order + 1)


ETA = np.arange(-80.0, 30.0, 0.1)
LOG_F = CubicSpline(ETA, np.log(fermi_integral(0.5, ETA)))
DLOG_F = LOG_F.derivative()


def bulk_levels(doping, temp=300.0):
    """Bulk E_C - E_F and electron pressure per donor, both in eV."""
    kt = k_boltz * temp / e
    nc = NC_300 * (temp / 300)**1.5
    eta = brentq(lambda z: LOG_F(z) - np.log(doping / nc), -60, 25)
    pressure = kt * nc * fermi_integral(1.5, eta)[0] / doping
    return -kt * eta, pressure


def solve_contact(work, doping, states=D_STATES, thick=D_THICK,
                  k_diel=K_DIEL, temp=300.0):
    """Grid solution: returns barrier (eV) and dielectric field (V/m).

    v is the local vacuum level minus E_F, in eV; (eps v')' = charge density.
    """
    kt = k_boltz * temp / e
    nc, nv = (n0 * (temp / 300)**1.5 for n0 in (NC_300, NV_300))
    v_bulk = bulk_levels(doping, temp)[0]
    width = np.sqrt(2 * EPS_S * 0.6 / (e * doping))
    i0 = 10
    x = np.concatenate([np.linspace(-thick, 0, i0 + 1),
                        np.linspace(0, 4 * width, 4001)[1:]])
    h = np.diff(x)
    g = np.where(np.arange(len(h)) < i0, k_diel * epsilon_0, EPS_S) / h
    vol = np.zeros(len(x))
    vol[i0:-1] += h[i0:] / 2
    vol[i0 + 1:] += h[i0:] / 2
    v = np.empty(len(x))
    shape = np.clip(1 - x[i0:] / width, 0, None)**2
    v[i0:] = CHI + v_bulk + (0.7 - v_bulk) * shape
    v[:i0 + 1] = np.linspace(work, v[i0], i0 + 1)
    for _ in range(300):
        u = v[i0:] - CHI
        n = nc * np.exp(LOG_F(-u / kt))
        p = nv * np.exp((u - GAP) / kt)
        charge, slope = np.zeros(len(x)), np.zeros(len(x))
        charge[i0:] = e * (doping + p - n) * vol[i0:]
        slope[i0:] = e * (p + n * DLOG_F(-u / kt)) / kt * vol[i0:]
        energy = u[0] - GAP + np.linspace(0, GAP, 3001)
        occupation = expit(-energy / kt)
        excess = trapezoid(occupation, energy) - (GAP - PHI0)
        charge[i0] -= e * states * excess
        slope[i0] += e * states * (occupation[0] - occupation[-1])
        flux = g * np.diff(v)
        residual = np.diff(flux) - charge[1:-1]
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = g[1:-1]
        band[1] = -(g[1:] + g[:-1]) - slope[1:-1]
        band[2, :-1] = g[1:-1]
        step = solve_banded((1, 1), band, -residual)
        largest = np.max(np.abs(step))
        v[1:-1] += step * min(1.0, 0.1 / largest) if largest > 0 else 0.0
        if largest < 1e-8:
            return v[i0] - CHI, (v[1] - v[0]) / h[0]
    raise RuntimeError("Poisson iteration did not converge")


def grid_slope(doping, **kwargs):
    """Change of the barrier per change of work function, from the grid."""
    dw = 0.05
    up = solve_contact(W_MID + dw, doping, **kwargs)[0]
    down = solve_contact(W_MID - dw, doping, **kwargs)[0]
    return (up - down) / (2 * dw)


def pinning(states=D_STATES, thick=D_THICK, k_diel=K_DIEL):
    return 1 / (1 + e * states * thick / (k_diel * epsilon_0))


S = pinning()
A = e * D_STATES * D_THICK / (K_DIEL * epsilon_0)


def simple_barrier(work):
    return S * (work - CHI) + (1 - S) * PHI0


def depletion_barrier(work, doping):
    """Barrier, slope, depletion charge, bending and width with depletion."""
    v_bulk, pressure = bulk_levels(doping)
    root = np.sqrt(2 * e * EPS_S * doping)
    g = S * D_THICK / (K_DIEL * epsilon_0) * root
    q = -g / 2 + np.sqrt(g**2 / 4 + simple_barrier(work) - v_bulk - pressure)
    width = np.sqrt(2 * EPS_S / (e * doping)) * q
    ratio = (EPS_S / width) / (K_DIEL * epsilon_0 / D_THICK)
    return v_bulk + pressure + q**2, 1 / (1 + A + ratio), root * q, q**2, width


# Slope law for several contacts; the light test doping leaves a depletion
# contribution below half a percent, which sets the tolerance.
cases = [(0.0, 0.5e-9, 3.9), (1e18, 0.5e-9, 3.9), (1e17, 1e-9, 3.9),
         (4e18, 0.3e-9, 2.0), (1e18, 2e-9, 20.0)]
worst = 0.0
for states, thick, k_diel in cases:
    numeric = grid_slope(N_TEST, states=states, thick=thick, k_diel=k_diel)
    worst = max(worst, abs(numeric / pinning(states, thick, k_diel) - 1))
assert worst < 5e-3, worst

# Barrier height and dielectric field at the light test doping
for work in METALS[:2]:
    barrier, field = solve_contact(work, N_TEST)
    assert abs(barrier - simple_barrier(work)) < 1e-3
    if work == METALS[0]:
        predicted = (1 - S) * (PHI0 + CHI - work) / D_THICK
        assert abs(field / predicted - 1) < 0.01

# Depletion charge restored, at light and at degenerate doping
grid = {}
for doping in (N_LIGHT, N_HEAVY):
    for work in METALS:
        grid[doping, work] = solve_contact(work, doping)
        closed = depletion_barrier(work, doping)[0]
        assert abs(grid[doping, work][0] - closed) < 1e-3
slopes = {n: grid_slope(n) for n in (N_LIGHT, N_HEAVY)}
for doping, value in slopes.items():
    assert abs(value / depletion_barrier(W_MID, doping)[1] - 1) < 5e-3


# States that decay into the semiconductor instead of forming a sheet
def depth_pinning(thick, depth):
    b = e * D_STATES * depth / EPS_S
    z = 2 * np.sqrt(b)
    lever = K_SEMI * thick / (K_DIEL * depth)
    return 1 / (iv(0, z) + lever * np.sqrt(b) * iv(1, z))


def depth_pinning_numeric(thick, depth):
    b = e * D_STATES * depth / EPS_S
    run = solve_ivp(lambda s, y: [y[1], b * np.exp(-s) * y[0]], (40, 0),
                    [1.0, 0.0], rtol=1e-10, atol=1e-13, max_step=0.5)
    lever = K_SEMI * thick / (K_DIEL * depth)
    return 1 / (run.y[0, -1] - lever * run.y[1, -1])


for thick in (0.0, D_THICK):
    assert abs(depth_pinning(thick, DEPTH)
               / depth_pinning_numeric(thick, DEPTH) - 1) < 1e-6
assert abs(depth_pinning_numeric(D_THICK, 1e-13) / S - 1) < 1e-3


# Image-force lowering for a metal plane directly on the silicon, checked by
# finding the top of the barrier; with the dielectric between them this is
# only an upper bound
def image_lowering(field):
    return np.sqrt(e * field / (4 * np.pi * EPS_S))


def image_lowering_numeric(field):
    def drop(log_x):
        x = np.exp(log_x)
        return e / (16 * np.pi * EPS_S * x) + field * x
    return minimize_scalar(drop, bounds=(np.log(1e-11), np.log(1e-6)),
                           method="bounded", options={"xatol": 1e-9}).fun


# Tunnelling energy, checked by the WKB exponent of the parabolic barrier
def tunnel_energy(doping, mass):
    return hbar / 2 * np.sqrt(doping / (mass * m_e * EPS_S))


for doping in (N_LIGHT, N_HEAVY):
    _, _, sigma, bending, width = depletion_barrier(W_MID, doping)
    surface_field = sigma / EPS_S
    assert abs(image_lowering(surface_field)
               / image_lowering_numeric(surface_field) - 1) < 1e-6
    for mass in (MASS_T, MASS_L):
        exponent = 2 * width * quad(lambda r: np.sqrt(
            2 * mass * m_e * e * bending * (1 - r)**2) / hbar, 0, 1)[0]
        assert abs(exponent * tunnel_energy(doping, mass) / bending - 1) < 1e-6

hot = solve_contact(W_MID, N_LIGHT, temp=400.0)[0]
assert abs(hot - simple_barrier(W_MID)) < 0.02

print("INPUTS (rough typical values)")
print(f"dielectric thickness = {D_THICK*1e9:.2f} nm")
print(f"relative permittivity: dielectric {K_DIEL}, silicon {K_SEMI}")
print(f"state density D = {D_STATES*1e-4:.1e} 1/(eV cm2)")
print(f"affinity = {CHI} eV, gap = {GAP} eV, PHI0 = {PHI0:.2f} eV")
print(f"band densities at 300 K: Nc {NC_300*1e-6:.0e},"
      f" Nv {NV_300*1e-6:.0e} 1/cm3")
print("PINNING")
print(f"e^2 D d/eps = {A:.3f} (no unit)")
print(f"pinning factor S = {S:.4f} (no unit)")
print(f"largest relative slope error, {len(cases)} test contacts"
      f" = {worst:.1e}")
print(f"test doping = {N_TEST*1e-6:.0e} 1/cm3")
print("BARRIERS in eV: W, W-CHI, formula, grid light, grid heavy")
for work in METALS:
    print(f"{work:.1f}  {work-CHI:.3f}  {simple_barrier(work):.3f}  "
          f"{grid[N_LIGHT, work][0]:.3f}  {grid[N_HEAVY, work][0]:.3f}")
print("DIELECTRIC FIELD in MV/cm (grid): W in eV, light, heavy")
for work in METALS:
    print(f"{work:.1f}  {grid[N_LIGHT, work][1]*1e-8:.2f}  "
          f"{grid[N_HEAVY, work][1]*1e-8:.2f}")
for name, doping in (("LIGHT", N_LIGHT), ("HEAVY", N_HEAVY)):
    phi, slope, sigma, bending, width = depletion_barrier(W_MID, doping)
    v_bulk, pressure = bulk_levels(doping)
    print(f"{name} DOPING {doping*1e-6:.0e} 1/cm3, W = {W_MID} eV")
    print(f"bulk E_C - E_F = {v_bulk:.4f} eV")
    print(f"electron pressure per donor = {pressure:.4f} eV")
    print(f"barrier with depletion charge = {phi:.4f} eV")
    print(f"slope: closed form {slope:.4f}, grid {slopes[doping]:.4f}")
    print(f"depletion width = {width*1e9:.2f} nm")
    print(f"depletion charge = {sigma*100:.3f} uC/cm2")
    print(f"state charge = {-e*D_STATES*(PHI0-phi)*100:.3f} uC/cm2")
    print(f"image lowering, upper bound (metal plane on silicon) = {image_lowering(sigma/EPS_S):.3f} eV")
    print(f"E00: mass {MASS_T}: {tunnel_energy(doping, MASS_T)*1e3:.1f} meV,"
          f" mass {MASS_L}: {tunnel_energy(doping, MASS_L)*1e3:.1f} meV")
print("OTHER NEGLECTED EFFECTS")
print(f"kT at 300 K = {k_boltz*300/e*1e3:.2f} meV")
print(f"barrier change 300 to 400 K, light doping = "
      f"{(hot-grid[N_LIGHT, W_MID][0])*1e3:.2f} meV")
print(f"decay depth of states = {DEPTH*1e9:.2f} nm")
print(f"S with that depth = {depth_pinning(D_THICK, DEPTH):.4f}")
print(f"S with that depth, no dielectric = {depth_pinning(0.0, DEPTH):.4f}")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough typical values)
dielectric thickness = 0.50 nm
relative permittivity: dielectric 3.9, silicon 11.7
state density D = 1.0e+14 1/(eV cm2)
affinity = 4.05 eV, gap = 1.12 eV, PHI0 = 0.80 eV
band densities at 300 K: Nc 3e+19, Nv 2e+19 1/cm3
PINNING
e^2 D d/eps = 2.320 (no unit)
pinning factor S = 0.3012 (no unit)
largest relative slope error, 5 test contacts = 2.8e-03
test doping = 1e+15 1/cm3
BARRIERS in eV: W, W-CHI, formula, grid light, grid heavy
4.3  0.250  0.634  0.629  0.460
4.7  0.650  0.755  0.749  0.563
5.1  1.050  0.875  0.869  0.667
DIELECTRIC FIELD in MV/cm (grid): W in eV, light, heavy
4.3  7.58  4.20
4.7  1.98  -1.74
5.1  -3.63  -7.66
LIGHT DOPING 1e+17 1/cm3, W = 4.7 eV
bulk E_C - E_F = 0.1474 eV
electron pressure per donor = 0.0259 eV
barrier with depletion charge = 0.7488 eV
slope: closed form 0.2996, grid 0.2996
depletion width = 86.27 nm
depletion charge = 0.138 uC/cm2
state charge = -0.820 uC/cm2
image lowering, upper bound (metal plane on silicon) = 0.041 eV
E00: mass 0.19: 3.9 meV, mass 0.92: 1.8 meV
HEAVY DOPING 1e+20 1/cm3, W = 4.7 eV
bulk E_C - E_F = -0.0603 eV
electron pressure per donor = 0.0402 eV
barrier with depletion charge = 0.5629 eV
slope: closed form 0.2587, grid 0.2587
depletion width = 2.75 nm
depletion charge = 4.399 uC/cm2
state charge = -3.798 uC/cm2
image lowering, upper bound (metal plane on silicon) = 0.229 eV
E00: mass 0.19: 124.5 meV, mass 0.92: 56.6 meV
OTHER NEGLECTED EFFECTS
kT at 300 K = 25.85 meV
barrier change 300 to 400 K, light doping = 0.39 meV
decay depth of states = 0.30 nm
S with that depth = 0.2261
S with that depth, no dielectric = 0.6576
all assertions hold
```
